**Four-probe sensitivity as a dot product of two current densities**

For current $I$ from probe 1 to probe 4 and $R=(V_2-V_3)/I$, a small change of sheet resistance $\delta R_s$ gives $\delta R=\int\delta R_s\,S\,dA$ with $S=\mathbf J\cdot\tilde{\mathbf J}/I^2$. Here $\mathbf J$ is the actual sheet current density and $\tilde{\mathbf J}$ the one with the probe pairs exchanged. On a nonuniform, bounded resistor network the program asserts reciprocity, the identity for finite changes, the derivative, and the rise of the two-terminal resistance. On an infinite sheet it asserts the total weight $\ln2/\pi$ and, at scattered points, that $S<0$ inside two Cassini loops. For a disc it asserts the interface conditions at the contrast of the example, and the agreement of the image formula with quadrature of $S$ at three contrasts, including an insulating disc. In the example, doubling $R_s$ in a disc of 2 µm radius between probes 1 and 2 lowers $R$ from 44.13 to 42.87 Ω, while the same disc at the array centre raises it by 2.27 Ω. Among the neglected effects that the program sizes, probe position error is the largest, at 0.36 Ω rms for 50 nm per probe.

## Check in Python

```python
"""
Four-probe sensitivity to a local change of sheet resistance.

Result under test, to first order in the change of Rs:
    change of R = integral of (change of Rs) * S dA,   S = J . Jx / I^2
R  = (V2 - V3)/I with current I entering at probe 1 and leaving at probe 4
J  = sheet current density of that arrangement
Jx = sheet current density with the pairs exchanged (in at 2, out at 3)
Rs = sheet resistance.  S < 0 means that raising Rs there lowers R.
For a disc of sheet resistance Rs_spot, contrast k = (Rs_spot-Rs)/(Rs_spot+Rs)
and the change is 2 k Rs times the integral of S over the disc.
Lengths are in micrometres unless a name says otherwise.
"""
import numpy as np

# ---------------------------------------------------------------- inputs
pitch = 10.0
probes = pitch * np.array([-1.5, -0.5, 0.5, 1.5])
sheet_res = 200.0            # ohm per square, rough value for thin TiN
spot_res = 400.0             # ohm per square inside the spot
spot_radius = 2.0
probe_current = 20e-6        # A
film_nm, oxide_nm = 10.0, 100.0
footprint_radius = 0.15      # contact radius
position_error = 0.05        # standard deviation, each probe, along the line
edge_distance = 500.0        # straight film edge parallel to the probe line
contact_res = 1000.0         # ohm, rough
temp_coeff = 3e-4            # 1/K, rough magnitude
k_oxide, k_silicon = 1.4, 148.0   # W/(m K), rough


# ------------------------------------------------- infinite uniform sheet
def current_density(z, source, sink):
    """Complex Jx + i Jy per unit probe current, in 1/um."""
    return np.conj(1 / (z - source) - 1 / (z - sink)) / (2 * np.pi)


def sensitivity(z):
    actual = current_density(z, probes[0], probes[3])
    exchanged = current_density(z, probes[1], probes[2])
    return (actual * np.conj(exchanged)).real


def collinear_resistance(p):
    """Four-probe resistance per unit sheet resistance from log potentials."""
    ratio = abs(p[0]-p[2]) * abs(p[1]-p[3]) / (abs(p[0]-p[1]) * abs(p[2]-p[3]))
    return np.log(ratio) / (2 * np.pi)


def plane_weights(n):
    """Integral of S over the plane, and of its negative part alone.
    Polar cells centred on the probes remove the 1/r singularities;
    the left half plane is doubled by symmetry."""
    total = negative = 0.0
    theta = (np.arange(n) + 0.5) * 2 * np.pi / n
    for centre, low, high in ((-1.5, -np.inf, -1.0), (-0.5, -1.0, 0.0)):
        cosine = np.cos(theta)
        reach = np.where(cosine > 0, high - centre, centre - low) / abs(cosine)
        top = np.arctan(reach)[:, None]
        r = np.tan(top * (np.arange(n) + 0.5) / n)
        z = centre + r * np.exp(1j * theta)[:, None]
        cell = sensitivity(z * pitch) * pitch**2 * r * (1 + r**2)
        cell = cell * top / n * 2 * np.pi / n
        total += 2 * cell.sum()
        negative += 2 * np.minimum(cell, 0).sum()
    return total, negative


total_weight, negative_weight = plane_weights(1000)
coarse_total, coarse_negative = plane_weights(500)
assert abs(total_weight - np.log(2) / np.pi) < 1e-4
assert abs(total_weight - collinear_resistance(probes)) < 1e-4
assert abs(negative_weight - coarse_negative) < 1e-4

# Sign map: negative exactly inside two Cassini loops
rng = np.random.default_rng(7)
scatter = rng.uniform(-2.5, 2.5, 20000) + 1j * rng.uniform(-1.5, 1.5, 20000)
inside_loops = abs(scatter**2 - 1.25) < 1
assert np.array_equal(sensitivity(scatter * pitch) < 0, inside_loops)
loop = np.sqrt(1.25 + np.exp(1j * np.linspace(0, 2 * np.pi, 20001)))
loop_half_height = pitch * loop.imag.max()
assert abs(loop_half_height - pitch / np.sqrt(5)) < 1e-5


# -------------------------------------------------- disc of any contrast
def potential_shift(z, centre, radius, k):
    """Extra potential outside a disc, per ampere and per ohm per square,
    for current in at probe 1 and out at probe 4 (method of images).
    A probe at the disc centre drives no polarisation of the disc."""
    shift = 0.0
    for position, sign in ((probes[0], 1), (probes[3], -1)):
        if abs(position - centre) > 1e-12:
            product = np.conj(position - centre) * (z - centre)
            shift = shift - sign * k * np.log(abs(1 - radius**2 / product)) / (2*np.pi)
    return shift


def resistance_shift(centre, radius, k):
    values = []
    for p in probes[1:3]:
        at_centre = abs(p - centre) < 1e-12
        values.append(0.0 if at_centre else potential_shift(p, centre, radius, k))
    return sheet_res * (values[0] - values[1])


def disc_integral(centre, radius):
    nodes, weights = np.polynomial.legendre.leggauss(24)
    r = radius * (nodes + 1) / 2
    angle = np.arange(96) * 2 * np.pi / 96
    z = centre + r[:, None] * np.exp(1j * angle)
    return (sensitivity(z) * (weights * radius / 2 * r)[:, None]).sum() * 2*np.pi/96


def contrast(inner):
    return (inner - sheet_res) / (inner + sheet_res)


k_spot = contrast(spot_res)
spot_between = -pitch + 0j
places = {"between 1 and 2": spot_between, "array centre": 0j, "outside 1": -2*pitch + 0j}

# Interface conditions: equal potential up to a constant, equal normal current
def bare_potential(z):
    return (np.log(abs(z - probes[3])) - np.log(abs(z - probes[0]))) / (2 * np.pi)


def outer_potential(z):
    return bare_potential(z) + potential_shift(z, spot_between, spot_radius, k_spot)


def inner_potential(z):
    return (1 + k_spot) * bare_potential(z)


ring = np.exp(1j * np.linspace(0, 2 * np.pi, 60, endpoint=False))
rim = spot_between + spot_radius * ring
assert np.std(outer_potential(rim) - inner_potential(rim)) < 1e-12
step = 1e-4 * ring
slope_out = (outer_potential(rim + step) - outer_potential(rim - step)) / 2e-4
slope_in = (inner_potential(rim + step) - inner_potential(rim - step)) / 2e-4
assert np.allclose(slope_out / sheet_res, slope_in / spot_res, rtol=1e-5, atol=1e-10)

# Image logarithms against quadrature of the dot product, three contrasts
for centre in list(places.values()) + [-8 + 5j]:
    for k in (k_spot, 1.0, -0.5):
        by_dot_product = 2 * k * sheet_res * disc_integral(centre, spot_radius)
        assert np.isclose(resistance_shift(centre, spot_radius, k), by_dot_product, rtol=1e-8)

# --------------------------- bounded, nonuniform film as resistor network
nx, ny = 25, 13
index = np.arange(nx * ny).reshape(ny, nx)
pairs = [(index[y, x], index[y, x+1], x+0.5, y) for y in range(ny) for x in range(nx-1)]
pairs += [(index[y, x], index[y+1, x], x, y+0.5) for y in range(ny-1) for x in range(nx)]
incidence = np.zeros((len(pairs), nx * ny))
for row, (start, end, _, _) in enumerate(pairs):
    incidence[row, start], incidence[row, end] = 1, -1
edge_x = np.array([p[2] for p in pairs])
edge_y = np.array([p[3] for p in pairs])
n1, n2, n3, n4 = index[6, [6, 10, 14, 18]]
base = rng.uniform(0.8, 1.2, len(pairs))


def solve_network(resistors, source, sink):
    """Node potentials and edge currents for unit probe current."""
    laplacian = incidence.T @ (incidence / resistors[:, None])
    drive = np.zeros(nx * ny)
    drive[source], drive[sink] = 1, -1
    v = np.zeros(nx * ny)
    v[1:] = np.linalg.solve(laplacian[1:, 1:], drive[1:])
    return v, incidence @ v / resistors


v0, i0 = solve_network(base, n1, n4)
vx, ix = solve_network(base, n2, n3)
net_R = v0[n2] - v0[n3]
assert np.isclose(net_R, vx[n1] - vx[n4], rtol=1e-10)          # reciprocity
assert np.isclose(net_R, np.sum(base * i0 * ix), rtol=1e-10)   # mutual dissipation
dissipation_sum = np.sum(base * (i0 + ix)**2)
dissipation_difference = np.sum(base * (i0 - ix)**2)
assert np.isclose(net_R, (dissipation_sum - dissipation_difference) / 4, rtol=1e-10)
net_change = {}
for name, x_centre in (("between", 8), ("centre", 12)):
    patch = (np.hypot(edge_x - x_centre, edge_y - 6) < 1.2).astype(float)
    raised = base * (1 + patch)
    v1, i1 = solve_network(raised, n1, n4)
    change = v1[n2] - v1[n3] - net_R
    assert np.isclose(change, np.sum((raised - base) * i1 * ix), rtol=1e-8)
    eps = 1e-4
    up, _ = solve_network(base * (1 + eps * patch), n1, n4)
    down, _ = solve_network(base * (1 - eps * patch), n1, n4)
    slope = (up[n2] - up[n3] - down[n2] + down[n3]) / (2 * eps)
    assert np.isclose(slope, np.sum(patch * base * i0 * ix), rtol=1e-5)
    two_terminal_change = (v1[n1] - v1[n4]) - (v0[n1] - v0[n4])
    assert two_terminal_change > 0
    net_change[name] = (100 * change / net_R,
                        100 * two_terminal_change / (v0[n1] - v0[n4]))
assert net_change["between"][0] < 0 < net_change["centre"][0]

# -------------------------------------------------------- worked example
R_uniform = sheet_res * collinear_resistance(probes)
J_spot = current_density(spot_between, probes[0], probes[3]).real
Jx_spot = current_density(spot_between, probes[1], probes[2]).real
area = np.pi * spot_radius**2
signal = resistance_shift(spot_between, spot_radius, k_spot)
shift_v2, shift_v3 = [1e6 * probe_current * sheet_res
                      * potential_shift(p, spot_between, spot_radius, k_spot)
                      for p in probes[1:3]]
assert signal < 0 and shift_v2 < shift_v3 < 0

# ------------------------------------------------------ neglected effects
moved = []
for j in range(4):
    trial = probes.copy()
    trial[j] += position_error
    moved.append(sheet_res * collinear_resistance(trial) - R_uniform)
position_effect = np.sqrt(np.sum(np.square(moved)))
footprint_effect = sum(abs(resistance_shift(p, footprint_radius, -1.0)) for p in probes)
mirror = probes + 2j * edge_distance
edge_effect = sheet_res / (2 * np.pi) * np.log(
    abs(mirror[0]-probes[2]) * abs(mirror[3]-probes[1])
    / (abs(mirror[0]-probes[1]) * abs(mirror[3]-probes[2])))
radius_m, oxide_m = footprint_radius * 1e-6, oxide_nm * 1e-9
film_two_point = sheet_res / np.pi * np.log(3 * pitch / footprint_radius)
heat_contact = probe_current**2 * contact_res * oxide_m / (k_oxide*np.pi*radius_m**2)
heat_film = sheet_res * (probe_current/(2*np.pi*radius_m))**2 * oxide_m / k_oxide
total_power = probe_current**2 * (2 * contact_res + film_two_point)
heat_silicon = total_power / (4 * k_silicon * radius_m)
temp_rise = heat_contact + heat_film + heat_silicon
absolute_weight = total_weight - 2 * negative_weight
heating_effect = temp_coeff * temp_rise * sheet_res * absolute_weight
drift_effect = temp_coeff * 1.0 * R_uniform
highest_voltage = probe_current * (2 * contact_res + film_two_point)
oxide_field = highest_voltage / (oxide_nm * 1e-7) / 1e6
for effect in (position_effect, footprint_effect, edge_effect, heating_effect, drift_effect):
    assert abs(effect) < abs(signal)

# ----------------------------------------------------------------- output
print(f"probe pitch: {pitch:.1f} um; spot radius: {spot_radius:.1f} um")
print(f"sheet resistance: film {sheet_res:.0f}, spot {spot_res:.0f} ohm/sq")
print(f"film thickness: {film_nm:.0f} nm; oxide thickness: {oxide_nm:.0f} nm")
print(f"film resistivity: {sheet_res*film_nm*1e-7*1e6:.0f} microohm cm")
print(f"probe current: {probe_current*1e6:.0f} uA")
print(f"R of uniform film: {R_uniform:.3f} ohm")
print(f"integral of S over plane: {total_weight:.5f} (ln2/pi = {np.log(2)/np.pi:.5f})")
print(f"negative part of integral (both loops): {negative_weight:.5f}")
print(f"positive part of integral: {total_weight-negative_weight:.5f}")
print(f"half-height of a negative loop: {loop_half_height:.3f} um")
print(f"at spot between 1 and 2: J/I = {J_spot:.5f} 1/um")
print(f"at spot between 1 and 2: exchanged J/I = {Jx_spot:.5f} 1/um")
print(f"spot area: {area:.3f} um^2; contrast k: {k_spot:.4f}")
for name, centre in places.items():
    S_here = sensitivity(centre)
    first = (spot_res - sheet_res) * S_here * area
    full = resistance_shift(centre, spot_radius, k_spot)
    print(f"spot {name}: S = {S_here:.3e} 1/um^2")
    print(f"  first-order change, S at spot centre: {first:.4f} ohm")
    print(f"  full change: {full:.4f} ohm = {100*full/R_uniform:.3f} % of R")
print(f"integral of S over spot between 1 and 2: {disc_integral(spot_between, spot_radius):.6f}")
print(f"shift of V2: {shift_v2:.2f} uV; shift of V3: {shift_v3:.2f} uV")
print(f"change of V2-V3: {shift_v2-shift_v3:.2f} uV")
print(f"R with spot between 1 and 2: {R_uniform+signal:.3f} ohm")
print(f"insulating spot there: {resistance_shift(spot_between, spot_radius, 1.0):.4f} ohm")
low_res = sheet_res / 2
low_change = resistance_shift(spot_between, spot_radius, contrast(low_res))
print(f"spot lowered to {low_res:.0f} ohm/sq there: {low_change:+.4f} ohm")
for name, (four, two) in net_change.items():
    print(f"network, patch {name}: four-probe {four:+.3f} %, two-terminal {two:+.3f} %")
print(f"position error {position_error*1000:.0f} nm per probe: {position_effect:.4f} ohm rms")
print(f"contact footprints, radius {footprint_radius*1000:.0f} nm: {footprint_effect:.4f} ohm")
print(f"film edge at {edge_distance:.0f} um: {edge_effect:.5f} ohm")
print(f"assumed contact resistance: {contact_res:.0f} ohm")
print(f"assumed temperature coefficient: {temp_coeff:.1e} 1/K")
print(f"estimated highest self-heating: {temp_rise:.3f} K")
print(f"self-heating effect, upper estimate: {heating_effect:.4f} ohm")
print(f"1 K drift of film temperature: {drift_effect:.4f} ohm")
print(f"highest voltage across oxide: {highest_voltage*1000:.1f} mV")
print(f"highest field in oxide: {oxide_field:.5f} MV/cm")
print("every check passed")
```

Running it gives:

```
probe pitch: 10.0 um; spot radius: 2.0 um
sheet resistance: film 200, spot 400 ohm/sq
film thickness: 10 nm; oxide thickness: 100 nm
film resistivity: 200 microohm cm
probe current: 20 uA
R of uniform film: 44.127 ohm
integral of S over plane: 0.22064 (ln2/pi = 0.22064)
negative part of integral (both loops): -0.08968
positive part of integral: 0.31032
half-height of a negative loop: 4.472 um
at spot between 1 and 2: J/I = 0.03820 1/um
at spot between 1 and 2: exchanged J/I = -0.02122 1/um
spot area: 12.566 um^2; contrast k: 0.3333
spot between 1 and 2: S = -8.106e-04 1/um^2
  first-order change, S at spot centre: -2.0372 ohm
  full change: -1.2548 ohm = -2.844 % of R
spot array centre: S = 1.351e-03 1/um^2
  first-order change, S at spot centre: 3.3953 ohm
  full change: 2.2657 ohm = 5.134 % of R
spot outside 1: S = 1.158e-04 1/um^2
  first-order change, S at spot centre: 0.2910 ohm
  full change: 0.2039 ohm = 0.462 % of R
integral of S over spot between 1 and 2: -0.009411
shift of V2: -38.40 uV; shift of V3: -13.30 uV
change of V2-V3: -25.10 uV
R with spot between 1 and 2: 42.872 ohm
insulating spot there: -3.7643 ohm
spot lowered to 100 ohm/sq there: +1.2548 ohm
network, patch between: four-probe -4.452 %, two-terminal +4.383 %
network, patch centre: four-probe +17.244 %, two-terminal +1.939 %
position error 50 nm per probe: 0.3559 ohm rms
contact footprints, radius 150 nm: 0.0239 ohm
film edge at 500 um: 0.00955 ohm
assumed contact resistance: 1000 ohm
assumed temperature coefficient: 3.0e-04 1/K
estimated highest self-heating: 0.421 K
self-heating effect, upper estimate: 0.0101 ohm
1 K drift of film temperature: 0.0132 ohm
highest voltage across oxide: 46.7 mV
highest field in oxide: 0.00467 MV/cm
every check passed
```
